Reabsorption cascade: external yield and lifetime in a colour-conversion pixel

1. Statement

An excited quantum dot emits a photon with probability Q. That photon is reabsorbed by another dot with probability a, lost to parasitic absorption with probability p, or escapes with probability 1 − a − p. Then

Q_ext = Q(1 − a − p)/(1 − aQ)   (1)
τ_obs = τ/(1 − aQ)   (2)

Q_ext is the mean number of escaping photons per initially excited dot. τ is the lifetime of one excited dot, and τ_obs is the 1/e time of the escaping light after a short excitation pulse.

Premises:
• Every reabsorbed photon excites one dot, with the same Q and τ as before.
• a and p are the same in every generation, and aQ < 1.
• An excited dot decays at the constant rate 1/τ, independently of the others. The probability Q that the decay emits a photon is the same whenever the dot decays.
• The flight time of the photons is set to zero.

2. The pixel

The setting is a film of CdSe/CdS dots in a transparent matrix, 10 µm thick, treated as a model. Its assumed parameters are:
• refractive index n = 1.7
• absorption coefficient of the dots for their own emission κ_a = 100 cm⁻¹
• parasitic absorption coefficient κ_p = 5 cm⁻¹
• dot yield Q = 0.9
• dot lifetime τ = 20 ns

Scattering is assumed to keep the emitted light uniform and isotropic inside the film. The back and the sides are assumed to reflect without loss. The front faces air of index 1 and is assumed to transmit all light within the escape cone, sin θ_c = 1/n.

For isotropic light the escape probability per unit path is

κ_e = (1/d) ∫ ½ cos θ sin θ dθ, from 0 to θ_c, = 1/(4n²d)   (3)

This gives κ_e = 86.5 cm⁻¹. The three fates compete along the path s, so

a = ∫ κ_a exp[−(κ_a + κ_p + κ_e)s] ds, from 0 to ∞, = κ_a/(κ_a + κ_p + κ_e)   (4)

and p follows with κ_p in the numerator. The results are a = 0.522, p = 0.0261 and 1 − a − p = 0.452.

3. Wrong attempt: first generation only

The following argument is wrong.

W1. An excited dot emits a photon with probability Q.
W2. A reabsorbed photon is lost to the output.
W3. The yield is therefore Q_ext = Q(1 − a − p), or Q(1 − a) when p = 0.
W4. The light comes straight from the first excited dots, so its decay time is τ.

For the pixel this gives the wrong answers Q_ext = 0.407 and τ_obs = 20 ns.

4. Symptom

Set Q = 1 and p = 0, with a < 1. No loss channel is left, so every excitation must finally leave as an escaping photon and Q_ext must equal 1. The wrong formula gives 1 − a.

The same defect shows in the general balance. Each excitation must end as an escaped photon, a parasitic loss or a non-radiative decay. The first generation alone accounts for

Q(1 − a − p) + Qp + (1 − Q) = 1 − aQ   (5)

The share aQ has no final fate.

5. Faulty line

The fault is in W2. Reabsorption by a dot is a new excitation, which emits again with probability Q. The loss in that step is 1 − Q per reabsorbed photon, not 1. W3 and W4 inherit the error.

6. Mended derivation

Yield. Number the photon generations m = 1, 2, 3, … . To reach generation m, an excitation must pass m − 1 times through emission followed by reabsorption, each time with probability aQ. It must then emit once more, and the photon must escape. Generation m therefore contributes

q_m = Q(1 − a − p)(aQ)^(m−1)   (6)

Since aQ < 1, the geometric series sums to 1/(1 − aQ), which proves (1).

The other two fates carry the same factor: Qp/(1 − aQ) for parasitic loss and (1 − Q)/(1 − aQ) for non-radiative decay. By (5), the three now add up to 1. For Q = 1, p = 0 and a < 1, formula (1) gives Q_ext = 1, as required.

Lifetime. A photon of generation m appears after m successive waiting times, each with density exp(−t/τ)/τ. Because Q is the same whenever the dot decays, the waiting time does not depend on whether the decay is radiative. The density of the sum is

g_m(t) = t^(m−1) exp(−t/τ)/[(m − 1)! τ^m]   (7)

This holds for m = 1. Adding one more wait replaces t^(m−1) by ∫ u^(m−1) du from 0 to t, which is t^m/m, and adds a factor 1/τ. That is (7) for m + 1.

The escaping photon rate per initial excitation is the sum of q_m g_m(t) over m. The powers of aQt/τ, divided by the factorials, form an exponential series:

J(t) = [Q(1 − a − p)/τ] exp(−t/τ) exp(aQt/τ)
= [Q(1 − a − p)/τ] exp[−(1 − aQ)t/τ]   (8)

This is a single exponential with the decay time (2). Its integral over time returns (1).

7. Size of the error in the pixel

Here aQ = 0.470. The generations contribute as follows.

Generation | Escaping photons | Running total
1 | 0.407 | 0.407
2 | 0.191 | 0.598
3 | 0.090 | 0.687
4 | 0.042 | 0.730
All | – | 0.767

After M generations the missing fraction of the full yield is (aQ)^M. For M = 1 it is aQ itself.

Quantity | Wrong | Correct
Q_ext | 0.407 | 0.767
τ_obs in ns | 20 | 37.7

Both wrong values fall short of the correct ones by the same fraction, aQ, or 47.0 %. This follows from the common denominator 1 − aQ.

The balance per initial excitation is 0.767 escaped, 0.044 parasitically absorbed and 0.189 decayed without emission.

The slip also spoils the reverse calculation. Dividing the model's correct Q_ext by 1 − a − p gives an apparent dot yield of 1.70, which exceeds 1 and cannot be a probability. It is Q/(1 − aQ), the mean number of photons emitted per initial excitation, with all generations counted. Solving (1) for the dot yield gives

Q = Q_ext/(1 − a − p + aQ_ext)   (9)

which returns the assumed 0.9.

The zero flight time can be checked in the same model. A photon spends on average t_ph = n/[c(κ_a + κ_p + κ_e)] = 0.296 ps in the film, where c is the speed of light in vacuum. Let N be the number of excited dots and P the number of photons in the film. With the flight time kept, they obey

dN/dt = −N/τ + aP/t_ph
dP/dt = QN/τ − P/t_ph   (10)

The slower decay rate of this pair agrees with (1 − aQ)/τ to within one part in 10⁴.